# The Cini-Sawatzky Auger Line Shape and the Split-Off Two-Hole Peak

## Definitions and conventions

A band is built from orthonormal orbitals $i=0,1,2,\dots$, one per site and spin. An Auger decay removes two electrons of opposite spin from orbital $0$, where two electrons repel with energy $U>0$. With $n_{i\sigma}=c^\dagger_{i\sigma}c_{i\sigma}$ and a real symmetric matrix $h$,

$$H=\sum_{ij\sigma}h_{ij}c^\dagger_{i\sigma}c_{j\sigma}+U\,n_{0\uparrow}n_{0\downarrow}.$$

The state $|F\rangle$ has every band orbital filled and energy $E_F$. Energies of states with holes are counted from $E_F$, so $E$ is the energy needed to make the two holes. A hole is created by $d^\dagger_{i\sigma}=c_{i\sigma}$, and $|ij\rangle=d^\dagger_{i\uparrow}d^\dagger_{j\downarrow}|F\rangle$.

Let $\tau$ be the one-hole Hamiltonian matrix, found in Lemma 1, with eigenvectors $|a\rangle$ and eigenvalues $\varepsilon_a$. The local one-hole density and its self-convolution are

$$\rho(x)=\sum_a|\langle0|a\rangle|^2\delta(x-\varepsilon_a),\qquad N_0(x)=\int\rho(y)\rho(x-y)\,dy .$$

Both have unit area. The complex function

$$D(z)=\int\frac{N_0(x)}{z-x}\,dx$$

is evaluated at $z=E+i0$ for real $E$. On the real axis $D=F-i\pi N_0$, where $F$ is the principal value of the integral.

**Assumptions.** The band is completely filled and infinite, and $\rho$ is continuous inside a single interval and zero outside it. The Auger matrix element $M$ is constant, the outgoing electron does not interact with the holes, and the core-hole potential does not mix the band with other orbitals.

## Theorem

Let $E_{\rm top}$ be the upper edge of $N_0$.

1. The Auger profile is
$$A(E)=-\frac1\pi\,\mathrm{Im}\frac{D}{1-UD}=\frac{N_0}{(1-UF)^2+(\pi UN_0)^2}.$$
2. A discrete peak lies above the pair band if and only if $U>U_c$, where
$$\frac1{U_c}=\int\frac{N_0(x)}{E_{\rm top}-x}\,dx .$$
If the integral diverges, $U_c=0$.
3. The peak energy $E_b$ and weight $Z$ obey
$$F(E_b)=\frac1U,\qquad Z=\frac{1}{-U^2F'(E_b)}=\frac{dE_b}{dU},$$
the last derivative being taken at fixed $\tau$.

The second form in part 1 applies inside the pair band. The symbol $D$ cannot be replaced by the real density $N_0$: the principal part $F$ moves the spectral weight and fixes the threshold.

## Lemma 1: two holes form a two-body problem

*In the space of one hole of each spin,*
$$H-E_F=H_0+U|00\rangle\langle00|,\qquad H_0=\tau\otimes1+1\otimes\tau,$$
*with $\tau=-(h+U|0\rangle\langle0|)$.*

*Proof.* The anticommutator gives $c_i^\dagger c_j=\delta_{ij}-c_jc_i^\dagger=\delta_{ij}-d_j^\dagger d_i$ for each spin. The one-electron part of $H$ is therefore $2\,\mathrm{tr}\,h-\sum_{ij\sigma}h_{ij}d^\dagger_{j\sigma}d_{i\sigma}$. With the hole number $m_\sigma=1-n_{0\sigma}$,

$$Un_{0\uparrow}n_{0\downarrow}=U(1-m_\uparrow)(1-m_\downarrow)=U-U(m_\uparrow+m_\downarrow)+Um_\uparrow m_\downarrow .$$

The constants add to $E_F=2\,\mathrm{tr}\,h+U$. The terms linear in hole numbers form $\tau$, and the product is the repulsion. Hole numbers of each spin are conserved, which gives the two-body form. $\square$

The repulsion between holes is $+U$, although each hole separately gains $-U$ because it removes the repulsion of the filled orbital. That gain belongs to $\tau$ and hence to $\rho$. With a single hole the product term vanishes, so $\rho$ is the full local photoemission density of this model. When $U$ is varied below, $\tau$ is held fixed; this means that $h_{00}$ is adjusted by $-U$.

## Lemma 2: free holes give the self-convolution

*For $H_0$ alone, $\langle00|(z-H_0)^{-1}|00\rangle=D(z)$.*

*Proof.* The product $|a\rangle|b\rangle$ is an eigenstate of $H_0$ with energy $\varepsilon_a+\varepsilon_b$. Its overlap with $|00\rangle$ has square $|\langle0|a\rangle|^2|\langle0|b\rangle|^2$. Consequently

$$\langle00|\frac1{z-H_0}|00\rangle=\sum_{ab}\frac{|\langle0|a\rangle|^2|\langle0|b\rangle|^2}{z-\varepsilon_a-\varepsilon_b}
=\iint\frac{\rho(y)\rho(y')}{z-y-y'}\,dy\,dy'.$$

Setting $x=y+y'$ gives $D(z)$. $\square$

## Lemma 3: the repulsion can be summed

*The interacting function $G(z)=\langle00|(z-H_0-V)^{-1}|00\rangle$, with $V=U|00\rangle\langle00|$, equals $D/(1-UD)$.*

*Proof.* Put $R_0=(z-H_0)^{-1}$ and $R=(z-H_0-V)^{-1}$. Since $R_0^{-1}-R^{-1}=V$, multiplication by $R_0$ on the left and $R$ on the right gives $R-R_0=R_0VR$. Its $|00\rangle$ element is $G=D+DUG$, because $V$ projects on that one state. Solving for $G$ proves the claim. $\square$

## Proof of the theorem

**Profile.** Before the decay the band is in $|F\rangle$ and a core hole is present, with total energy $E_F+E_c$. The core potential is a one-electron operator within the band. Acting on a completely filled band it gives a constant, so it changes $E_c$ but not $|F\rangle$. After the decay the energy is $E_F+E+E_{\rm kin}$, so $E=E_c-E_{\rm kin}$. For an energy-normalized outgoing state, the golden rule gives the rate per unit kinetic energy

$$\frac{2\pi}{\hbar}|M|^2A(E_c-E_{\rm kin}),\qquad A(E)=\sum_n|\langle n|00\rangle|^2\delta(E-E_n),$$

where $n$ runs over interacting two-hole states. As $\eta\to0^+$, $-\mathrm{Im}(E-E_n+i\eta)^{-1}\to\pi\delta(E-E_n)$. Hence $A=-\mathrm{Im}\,G/\pi$, and Lemma 3 gives the first form. For the second, multiply numerator and denominator by $1-UD^*$:

$$G=\frac{D-U|D|^2}{|1-UD|^2},\qquad \mathrm{Im}\,G=\frac{-\pi N_0}{(1-UF)^2+(\pi UN_0)^2}.$$

**Threshold.** Above $E_{\rm top}$, $N_0=0$ and $D=F$ is real. A discrete state requires $UF(E)=1$. There

$$F'(E)=-\int\frac{N_0(x)}{(E-x)^2}\,dx<0,$$

so $F$ falls steadily from $F(E_{\rm top})$ to zero. One solution above the edge exists if $UF(E_{\rm top})>1$, and none exists otherwise. The marginal case $U=U_c$ depends on the band edge: for the semielliptic band treated below, a delta peak of weight $Z_c$ then sits at $E_{\rm top}$ itself, and the in-band profile carries only $1-Z_c$. Below the pair band $F<0$, so a positive $U$ gives no peak there.

**Weight.** Near $E_b$, $1-UF(E)\simeq-UF'(E_b)(E-E_b)$, while the numerator is $F(E_b)=1/U$. The residue of $G$ is therefore $Z=1/[-U^2F'(E_b)]$. Differentiating $F(E_b)=1/U$ gives $F'(E_b)\,dE_b/dU=-1/U^2$, which is the same quantity. $\square$

## The threshold for three band shapes

Let $w$ be the half-width of $\rho$ and $W=2w$ its full width. Energies in this section are measured from the band centre for one hole and from twice the centre for a pair, so $E_{\rm top}=2w=W$.

**Semielliptic density.** Let the Auger orbital end a semi-infinite chain with one-hole hopping $t=w/2$. Removing the end site leaves an identical chain, so the end-site Green function obeys $g=1/(z-t^2g)$. The root that decays at large $z$ is

$$g(z)=\frac{2}{w^2}\left(z-\sqrt{z^2-w^2}\right),\qquad
\rho(x)=\frac{2}{\pi w^2}\sqrt{w^2-x^2}.$$

Since $D(E)=\int\rho(x)g(E-x)\,dx$, the substitution $x=wu$ gives

$$wF(2w)=\frac4\pi\int_{-1}^1\sqrt{1-u^2}\left[2-u-\sqrt{(1-u)(3-u)}\right]du .$$

The first two terms give $(4/\pi)(2\cdot\pi/2-0)=4$. In the last, set $u=1-s$:

$$\int_{-1}^1(1-u)\sqrt{(1+u)(3-u)}\,du=\int_0^2s\sqrt{4-s^2}\,ds=\frac83 .$$

It follows that

$$F(E_{\rm top})=\frac1w\left(4-\frac{32}{3\pi}\right),\qquad U_c\simeq0.827\,W .$$

The slope uses $g'(z)=(2/w^2)(1-z/\sqrt{z^2-w^2})$. The same substitutions give

$$-w^2F'(2w)=\frac4\pi\int_0^2\frac{(2-s)(1+s)}{\sqrt{4-s^2}}\,ds-2 .$$

With $s=2\sin\theta$ the integral is $\int_0^{\pi/2}(2+2\sin\theta-4\sin^2\theta)\,d\theta=\pi+2-\pi=2$. Thus $-F'(E_{\rm top})=(8/\pi-2)/w^2$. The weight just above threshold is

$$Z_c=\frac{F(E_{\rm top})^2}{-F'(E_{\rm top})}=\frac{(4-32/3\pi)^2}{8/\pi-2}\simeq0.669 .$$

The peak is born with two thirds of the intensity. To see where this comes from, approach the edge from inside. At distance $s$ below the top, $\rho\simeq(2/\pi w^2)\sqrt{2ws}$, so

$$N_0(E_{\rm top}-\delta)\simeq\frac{8}{\pi^2w^3}\int_0^\delta\sqrt{s(\delta-s)}\,ds=\frac{\delta^2}{\pi w^3}.$$

Let $UF(E_r)=1$ at a point $E_r$ a small distance $\delta$ below the edge. Expanding $F$ about $E_r$ turns the profile into a Lorentzian of full half-height width

$$\Gamma\simeq\frac{2\pi N_0(E_r)}{|F'(E_r)|}\simeq\frac{2\delta^2}{w^3|F'(E_{\rm top})|}$$

and area $1/[U^2|F'(E_r)|]$. As $U$ rises to $U_c$, the width vanishes and the area tends to $Z_c$. For this band $U_c$ marks the separation of an existing narrow resonance, not its first appearance.

**Rectangular density.** For $\rho=1/(2w)$, let $s$ and $s'$ be the distances of the two hole energies from the upper edge:

$$F(E_{\rm top})=\frac1{4w^2}\int_0^{2w}\!\!\int_0^{2w}\frac{ds\,ds'}{s+s'} .$$

With $a=2w$, the double integral is $\int_0^a[\ln(s+a)-\ln s]\,ds=2a\ln2=4w\ln2$. Hence $F(E_{\rm top})=\ln2/w$ and $U_c=W/(2\ln2)\simeq0.721\,W$. The ratio $U_c/W$ depends on the band shape.

**Inverse-square-root edges.** A site inside an infinite chain has $\rho=1/(\pi\sqrt{w^2-x^2})$. Near the upper pair edge,

$$N_0\to\frac1{2\pi^2w}\int_0^\delta\frac{ds}{\sqrt{s(\delta-s)}}=\frac1{2\pi w}.$$

This finite step makes $F(E_{\rm top}+\delta)$ grow as $\ln(1/\delta)/(2\pi w)$. The threshold is then zero: any repulsion splits off a state. At weak repulsion that state is hardly visible. Setting $UF=1$ gives a distance above the edge $\delta\propto e^{-2\pi w/U}$ and a weight $Z=dE_b/dU\simeq(2\pi w/U^2)\,\delta$. For $w=2$ eV and $U=1$ eV these are about $10^{-4}$ eV and $1.4\times10^{-3}$.

## The strong-repulsion limit

Let $\rho$ be symmetric about $e_0$ with variance $\mu_2$. The pair density has centre $2e_0$ and variance $2\mu_2$. With $\xi=E-2e_0$ well above the band,

$$F=\frac1\xi+\frac{2\mu_2}{\xi^3}+O(\xi^{-5}).$$

Setting $UF=1$ gives $\xi=U(1+2\mu_2/\xi^2+\dots)$. Replacing $\xi$ by $U$ in the correction, and using $Z=dE_b/dU$, gives

$$E_b=2e_0+U+\frac{2\mu_2}{U}+O(U^{-3}),\qquad Z=1-\frac{2\mu_2}{U^2}+O(U^{-4}).$$

The leading energy is that of two holes on an isolated orbital, which is the meaning of "quasi-atomic". Hopping shifts it upward and leaves a small weight in the band.

## Worked example

Take the chain end with hopping $1$ eV, so $w=2$ eV and $W=4$ eV. Choose the one-hole centre at $10$ eV and $E_c=100$ eV. The pair band runs from $16$ to $24$ eV. The edge value is $F=0.60469/2=0.30235\ \mathrm{eV}^{-1}$, so

$$U_c=1/0.30235=3.31\ \mathrm{eV}=5.30\times10^{-19}\ \mathrm J .$$

The profiles below follow from $D(E)=\int\rho(x)g(E-x)\,dx$, evaluated by Gauss-Chebyshev quadrature on an energy grid of step $0.002$ eV. Width means full width at half height. It is read between the nearest grid points below half height on either side, so it can exceed the true width by up to two grid steps, $0.004$ eV; for the narrow peak the resulting range is given.

| $U$ (eV) | maximum $E$ (eV) | width (eV) | weight in 23-24 eV |
|---|---|---|---|
| 0 | 20.00 | 3.64 | 0.012 |
| 1.5 | 22.56 | 1.82 | 0.084 |
| 3.0 | 23.81 | 0.052 to 0.056 | 0.729 |

At $U=3$ eV there is no discrete state, yet most of the weight is already in the top $1$ eV. On the grid the maximum is $\delta=24-23.806=0.194$ eV below the edge, to within one grid step. With $|F'(E_{\rm top})|=0.1366\ \mathrm{eV}^{-2}$, the leading edge formula gives $\Gamma\simeq2(0.194)^2/(8\times0.1366)=0.07$ eV, when the position of the maximum is used in place of $E_r$. This is of the same order as the computed $0.052$ to $0.056$ eV, but larger. Using $E_r$ itself, $0.199$ eV below the edge, gives $0.072$ eV, so that substitution is not the cause. The excess comes mainly from the slope, which is steeper inside the band: $|F'(E_r)|=0.167\ \mathrm{eV}^{-2}$, and the form $2\pi N_0(E_r)/|F'(E_r)|$ gives $0.058$ eV.

At $U=6$ eV, numerical solution of $F(E_b)=1/U$ gives $E_b=26.34$ eV, which is $2.34$ eV above the pair band, and $Z=0.939$. The kinetic energy is $100-26.34=73.66$ eV, against $80$ eV for the maximum at $U=0$: repulsion moves the line to lower kinetic energy. The chain end has $\mu_2=\langle0|(\tau-e_0)^2|0\rangle=t^2=1\ \mathrm{eV}^2$. The strong-repulsion formulas then give $20+6+2/6=26.33$ eV and $1-2/36=0.944$.

The remaining weight is $0.061$. Its mean energy follows from $\langle00|H-E_F|00\rangle=2e_0+U=26$ eV. Relative to $20$ eV it is $(6-0.939\times6.3435)/0.061\simeq0.7$ eV, so this remainder is centred slightly above the middle of the pair band.

## Remark: repulsion on every site

In a periodic lattice of $N$ sites the interaction becomes $V=U\sum_j|jj\rangle\langle jj|$, and $\tau$ is translation invariant with energies $\varepsilon_q$. Define $|K\rangle=N^{-1/2}\sum_je^{iK\cdot R_j}|jj\rangle$. Then $V=U\sum_K|K\rangle\langle K|$. Free motion conserves $K$, and each free pair $(q,K-q)$ has squared overlap $1/N$ with $|K\rangle$. The resolvent identity applies separately at each $K$. Since $|00\rangle=N^{-1/2}\sum_K|K\rangle$,

$$G=\frac1N\sum_K\frac{g_K}{1-Ug_K},\qquad g_K(z)=\frac1N\sum_q\frac1{z-\varepsilon_q-\varepsilon_{K-q}} .$$

Here $D=N^{-1}\sum_Kg_K$, but the average of the fractions is not in general the fraction formed from $D$. The local formula is then an approximation.

Its first error appears in the moments of $A$ about $2e_0$, with the same $\tau$ in both models. To feel the repulsion on another site $j$, both holes must hop there and back. This needs two factors of $H_0$ on each side of $V$, so moments zero to four agree. Either hole may hop first, so the amplitude to reach $|jj\rangle$ is $2\tau_{j0}^2$. The fifth moment changes by $4U\sum_{j\ne0}\tau_{j0}^4$. For $\zeta$ neighbours and fixed $\zeta t^2$ this difference falls as $1/\zeta$.

The separation criterion also changes. Take a simple chain, square or cubic lattice with nearest-neighbour hopping. There is a momentum $Q$ with $\varepsilon_q+\varepsilon_{Q-q}=2e_0$ for every $q$. Its bound pair has energy $2e_0+U$, above $E_{\rm top}=2e_0+W$ only if $U>W$. Conversely, the mean free-pair energy is $2e_0$ at every $K$, and $1/(E-x)$ is convex in $x$ below $E$. Hence $g_K(E)\ge1/(E-2e_0)$ above the band. If $U>W$, then $Ug_K\ge1$ at $E=2e_0+U$, so every bound pair lies at or above that energy. The whole bound-pair band clears the pair continuum if and only if $U>W$. This is not the counterpart of $U_c$, which marks the first state above $E_{\rm top}$. On the lattice such states appear first at $K=0$, when $Ug_0(E_{\rm top})>1$, and they form a band rather than a single discrete peak. For the chain and the square lattice $g_0(E_{\rm top})$ diverges and this onset is at $U=0$. For the simple cubic lattice it is at $U\simeq0.66\,W$, while the local formula gives $U_c\simeq0.90\,W$.

## Remark: where the argument stops

In a partly filled band the initial state is not the hole vacuum. The core hole can distort it, and the decay no longer leaves just two holes, so Lemma 1 fails. With several degenerate orbitals, the resolvent identity still holds for a filled band, but $D$ and $U$ become matrices in the local two-hole states and several peaks can arise.
